# Schottky disorder in a stoichiometric MX$_q$ crystal

A Schottky group in a crystal MX$_q$ consists of one vacancy on the M sublattice and $q$ vacancies on the X sublattice. This tutorial derives the equilibrium vacancy concentrations from a count of sites and arrangements. The result is the mass-action law

$$x_M\,x_X^{\,q}=e^{-g_S/kT},$$

and, for a stoichiometric crystal,

$$x_M=x_X=e^{-g_S/[(1+q)kT]} .$$

Here $x_M$ and $x_X$ are site fractions: the number of vacancies on a sublattice divided by the number of sites of that sublattice. The energy $g_S$ belongs to the whole group of $1+q$ vacancies, $k$ is Boltzmann's constant and $T$ is the absolute temperature.

## 1. Premises and notation

The derivation rests on five premises.

1. **Closed crystal.** The crystal holds fixed numbers $N_M$ of M atoms and $N_X$ of X atoms at fixed temperature and pressure. Equilibrium is the minimum of its Gibbs energy $G$.
2. **Fixed site ratio.** The crystal has $L$ sites for M and $qL$ sites for X, where $q$ is a positive integer. Atoms can move from the interior to the surface and extend the lattice there, so $L$ can change, but the ratio of the two kinds of site cannot.
3. **Vacancies as the sole atomic defects.** Interstitials and antisite atoms are left out. All sites of one sublattice are equivalent.
4. **Fixed charge states.** A vacancy on M carries the charge $Q_M e$ and a vacancy on X the charge $Q_X e$, with $Q_M+qQ_X=0$. If the composition is not stoichiometric, the remaining charge is compensated by a background whose Gibbs energy does not depend on $L$.
5. **No interaction.** The vacancies do not interact, and every arrangement of them has the same energy. The surface contribution to $G$ does not change with $L$.

The Gibbs energy $g_S$ is defined by the following process. One M atom and $q$ X atoms are taken from specified interior sites that are far apart, and they are built into the surface as one new formula unit of perfect crystal. The change in Gibbs energy is $g_S$. Because the sites are specified, $g_S$ contains the energy, volume and vibrational terms but no entropy of arrangement. By premise 5, $g_S$ has the same value for every group.

## 2. Counting sites and vacancies

The number of vacancies on a sublattice is the number of its sites minus the number of its atoms:

$$n_M=L-N_M,\qquad n_X=qL-N_X .$$

The site fractions are therefore

$$x_M=\frac{n_M}{L},\qquad x_X=\frac{n_X}{qL}.$$

The atom numbers are fixed, so $L$ is the one free variable. When $L$ grows by one, $n_M$ grows by one and $n_X$ grows by $q$. This step is the creation of one Schottky group. It adds the charge $(Q_M+qQ_X)e=0$, so it leaves the charge balance of the crystal unchanged.

## 3. The Gibbs energy

The vacancies on M can be placed on the $L$ sites in $\binom{L}{n_M}$ ways. The vacancies on X can be placed on the $qL$ sites in $\binom{qL}{n_X}$ ways. Without interaction the two choices are independent, so the numbers multiply:

$$W=\binom{L}{n_M}\binom{qL}{n_X}.$$

Each unit of $L$ costs $g_S$, and the arrangements contribute the entropy $k\ln W$. Hence

$$G(L)=G_{\rm ref}+L\,g_S-kT\ln W ,$$

where $G_{\rm ref}$ does not depend on $L$.

For large numbers, Stirling's formula $\ln m!\simeq m\ln m-m$ applies. On the M sublattice the linear terms are $-L+n_M+N_M=0$, so they cancel and leave

$$\ln\binom{L}{n_M}\simeq L\ln L-n_M\ln n_M-N_M\ln N_M .$$

On the X sublattice the linear terms cancel in the same way:

$$\ln\binom{qL}{n_X}\simeq qL\ln(qL)-n_X\ln n_X-N_X\ln N_X .$$

## 4. Minimisation and the mass-action law

The derivative is taken at fixed $N_M$ and $N_X$, with $dn_M/dL=1$ and $dn_X/dL=q$. The M sublattice gives

$$\frac{d}{dL}\ln\binom{L}{n_M}=(\ln L+1)-(\ln n_M+1)=-\ln x_M .$$

The X sublattice gives

$$\frac{d}{dL}\ln\binom{qL}{n_X}=q[\ln(qL)+1]-q[\ln n_X+1]=-q\ln x_X .$$

The factor $q$ in the second line comes from the $q$ vacancies that each group adds to the X sublattice. Together,

$$\frac{dG}{dL}=g_S+kT\left(\ln x_M+q\ln x_X\right).$$

Setting this derivative to zero yields

$$\boxed{\,x_M\,x_X^{\,q}=e^{-g_S/kT}\,}$$

The second derivative shows that the stationary point is a minimum:

$$\frac{d^2G}{dL^2}=kT\left(\frac{N_M}{L\,n_M}+\frac{q\,N_X}{L\,n_X}\right)>0 .$$

A minimum exists for $g_S>0$. At the smallest allowed $L$, at least one vacancy number goes to zero and $dG/dL$ goes to $-\infty$. For $L\to\infty$ both site fractions go to one and $dG/dL$ goes to $g_S>0$. The derivative rises steadily between these ends, so it crosses zero once.

No expansion in small site fractions was used. The restriction to dilute vacancies enters through premise 5, which makes $g_S$ a constant. The stoichiometry of the crystal has not been used either, so the boxed law also holds for other compositions under premise 4.

## 5. The stoichiometric crystal

Stoichiometry means $N_X=qN_M$. The vacancy numbers then obey

$$n_X=qL-qN_M=q\,n_M .$$

There are $q$ times as many vacancies on X as on M, but there are also $q$ times as many sites. The site fractions are therefore equal:

$$x_X=\frac{q\,n_M}{qL}=\frac{n_M}{L}=x_M\equiv x_0 .$$

Inserting this in the mass-action law gives $x_0^{\,1+q}=e^{-g_S/kT}$, and the root is

$$\boxed{\,x_0=\exp\!\left[-\frac{g_S}{(1+q)kT}\right]}$$

The two simplest cases are:

- **MX**, $q=1$: $x_M=x_X=e^{-g_S/2kT}$.
- **MX$_2$**, $q=2$: $x_M=x_X=e^{-g_S/3kT}$.

The total vacancy charge is $(Q_M n_M+Q_X n_X)e=(Q_M+qQ_X)n_M e=0$. The stoichiometric crystal thus needs no compensating background.

## 6. Three ways to write the equilibrium constant

The numerical prefactor of the vacancy concentration depends on how the equilibrium constant is defined. Per formula unit, the concentrations are

$$[V_M]=\frac{n_M}{L}=x_M,\qquad [V_X]=\frac{n_X}{L}=q\,x_X .$$

The constant written with these concentrations is

$$K=[V_M][V_X]^q=q^q\,x_M x_X^{\,q}=q^q e^{-g_S/kT}.$$

In the stoichiometric crystal $[V_X]=q[V_M]$, so $K=q^q[V_M]^{1+q}$ and

$$[V_M]=q^{-q/(1+q)}\,K^{1/(1+q)} .$$

For MX$_2$ this becomes $[V_M]=4^{-1/3}K^{1/3}$. The factor $4^{-1/3}$ cancels the factor 4 contained in $K$, and $[V_M]=e^{-g_S/3kT}$ is recovered.

With $c_f$ formula units of sites per volume, the densities are $c_M=c_f x_M$ and $c_X=q\,c_f x_X$. The three conventions compare as follows.

| Concentrations used | Equilibrium constant | M vacancies at stoichiometry |
|---|---|---|
| site fractions | $K_x=e^{-g_S/kT}$ | $x_M=K_x^{1/(1+q)}$ |
| per formula unit | $K=q^q e^{-g_S/kT}$ | $[V_M]=(K/q^q)^{1/(1+q)}$ |
| per volume | $K_v=q^q c_f^{\,1+q}e^{-g_S/kT}$ | $c_M=(K_v/q^q)^{1/(1+q)}$ |

All three rows describe the same number of vacancies. An equilibrium constant can be used after its convention has been identified.

## 7. Link to single-vacancy formation energies

Defect calculations often list a formation energy for each vacancy separately, as a function of atomic chemical potentials and the Fermi level. The Schottky result follows from these quantities too.

Let $\gamma_M$ be the change in Gibbs energy of the crystal when one M atom is removed from a specified site and a vacancy of charge $Q_M e$ remains. The removed atom goes to a reservoir with chemical potential $\mu_M$, and the electrons are exchanged at the Fermi level $E_F$. The formation energy is

$$w_M=\gamma_M+\mu_M+Q_M E_F,$$

and likewise $w_X=\gamma_X+\mu_X+Q_X E_F$. An independent site is occupied with weight 1 and vacant with weight $e^{-w/kT}$, so

$$\frac{x_M}{1-x_M}=e^{-w_M/kT},\qquad \frac{x_X}{1-x_X}=e^{-w_X/kT}.$$

In the weighted sum $w_M+q\,w_X$ the Fermi level cancels, because $Q_M+qQ_X=0$:

$$w_M+q\,w_X=\gamma_M+q\gamma_X+\mu_M+q\mu_X .$$

The sum $\mu_M+q\mu_X$ is the Gibbs energy per formula unit of the crystal at equilibrium. For the stoichiometric crystal it follows from Section 3. With $n=n_M$, both sublattices together give

$$\ln W=(1+q)\left[L\ln L-n\ln n-N_M\ln N_M\right].$$

The equilibrium condition is $g_S=-(1+q)kT\ln(n/L)$. The Gibbs energy relative to the perfect crystal is then

$$n g_S-kT\ln W=(1+q)kT\,N_M\ln\frac{N_M}{L}=(1+q)kT\,N_M\ln(1-x_0).$$

If $\mu_0$ is the Gibbs energy per formula unit of the perfect crystal, division by $N_M$ gives

$$\mu_M+q\mu_X=\mu_0+(1+q)kT\ln(1-x_0).$$

By the definition of $g_S$, removing the atoms costs $\gamma_M+q\gamma_X$ and rebuilding them as perfect crystal adds $\mu_0$. Hence $g_S=\gamma_M+q\gamma_X+\mu_0$, and

$$w_M+q\,w_X=g_S+(1+q)kT\ln(1-x_0).$$

Equal site fractions require $w_M=w_X$, so each equals $g_S/(1+q)+kT\ln(1-x_0)$. Inserted in the site occupation, this gives

$$\frac{x_0}{1-x_0}=\frac{e^{-g_S/[(1+q)kT]}}{1-x_0},$$

which is the boxed result of Section 5.

To leading order in small $x_0$, the logarithm drops out and $w_M=w_X=g_S/(1+q)$. In a plot of formation energies against $E_F$, the lines of the two vacancies cross at this height. The height does not depend on how $\mu_0$ is divided between $\mu_M$ and $q\mu_X$. A different division moves the crossing along the Fermi-level axis.

## 8. Temperature dependence

The Gibbs energy of the group splits into enthalpy and non-configurational entropy, $g_S=h_S-Ts_S$, with $s_S=-(\partial g_S/\partial T)_p$. Differentiating $\ln x_0=-g_S/[(1+q)kT]$ at constant pressure gives

$$\frac{d\ln x_0}{dT}=\frac{1}{(1+q)k}\left(\frac{s_S}{T}+\frac{g_S}{T^2}\right)=\frac{h_S}{(1+q)kT^2}.$$

Since $d(1/kT)=-dT/(kT^2)$,

$$\frac{d\ln x_0}{d(1/kT)}=-\frac{h_S}{1+q}.$$

The slope of an Arrhenius plot is therefore the enthalpy per vacancy of the group, not the enthalpy of the group. For constant $h_S$ and $s_S$,

$$x_0=e^{s_S/[(1+q)k]}\;e^{-h_S/[(1+q)kT]} .$$

## 9. How closely the composition must be stoichiometric

Suppose that $D=qN_M-N_X>0$ atoms of X are missing from the stoichiometric number. Then $n_X=q\,n_M+D$. With $y=D/(qL)$, the site fractions obey $x_X=x_M+y$, and the mass-action law reads

$$x_M(x_M+y)^q=x_0^{\,1+q}.$$

For $y\ll x_0$, write $x_M=x_0+\delta$. To first order, the logarithm of the left side changes by $[\delta+q(\delta+y)]/x_0$, which must vanish. Hence

$$x_M\simeq x_0-\frac{q}{1+q}\,y .$$

For $y\gg x_0$, the left side forces $x_M\ll y$, and

$$x_M\simeq x_0\left(\frac{x_0}{y}\right)^{q}.$$

The stoichiometric formula therefore requires $y\ll x_0$. The deviation must be small compared with the vacancy fraction itself, not merely small compared with one.

## 10. Illustration: the Schottky trio in rutile TiO$_2$

In TiO$_2$, $q=2$ and the group is a trio: one titanium vacancy and two oxygen vacancies. The model assigns them the assumed charges $Q_M=-4$ and $Q_X=+2$, which satisfy $Q_M+2Q_X=0$.

**Site density.** The compiled lattice constants at 295 K are $a=$ 4.59308 Å and $c=$ 2.95889 Å (Burdett 1987). The tetragonal rutile cell contains two formula units, so

$$c_f=\frac{2}{a^2c}.$$

This gives $c_f=$ 3.20 × 10²² cm$^{-3}$. The model keeps this density at the annealing temperature.

**Gibbs energy.** The annealing temperature is $T=$ 1400 K. The enthalpy $h_S=$ 6 eV and the entropy $s_S=$ 6 $k$ per trio are assumed parameters. They give $g_S=h_S-Ts_S=$ 5.28 eV and $kT=$ 0.121 eV.

**Vacancies.** The site fraction on both sublattices is

$$x_0=e^{-g_S/3kT},$$

with the value $x_0=$ 4.67 × 10⁻⁷. The densities follow from the site counts:

- titanium vacancies: $c_f x_0=$ 1.49 × 10¹⁶ cm$^{-3}$
- oxygen vacancies: $2c_f x_0=$ 2.99 × 10¹⁶ cm$^{-3}$

**Equilibrium constant.** Per formula unit, $K=4e^{-g_S/kT}=$ 4.06 × 10⁻¹⁹. The expression $4^{-1/3}K^{1/3}$ returns $[V_M]=$ 4.67 × 10⁻⁷, in agreement with $x_0$. Leaving out the factor $4^{-1/3}$ would make the result too large by a factor of 1.59.

**Exponent.** Using the MX exponent $-g_S/2kT$ for this MX$_2$ crystal would multiply the site fraction by 6.83 × 10⁻⁴. The Arrhenius slope of the model corresponds to $h_S/3=$ 2.00 eV.

**Sensitivity.** If $g_S$ is lowered by an assumed 0.3 eV, the vacancy densities rise by a factor of $e^{\Delta g/3kT}=$ 2.29, where $\Delta g$ is the amount of the reduction.

**Composition.** If the oxygen deficiency $y$ equals $x_0$, the ratio $u=x_M/x_0$ solves $u(u+1)^2=1$. The titanium vacancy fraction then falls to 0.466 of its stoichiometric value.

**Film.** A film region of area 1 µm$^2$ and thickness 10 nm, treated as bulk crystal with these densities, contains 149 titanium vacancies and 299 oxygen vacancies on average. These numbers belong to the model with its assumed $h_S$, $s_S$ and charge states.